**Impingement flux of a Maxwell gas: quadrature, particle counting and a vacuum example**

The program tests J = n·sqrt(kT/(2πm)) = n·v̄/4 = p/sqrt(2πmkT), where J is the number of impacts per area and time, n the number density, m the molecular mass, T the temperature, p the pressure and v̄ the mean speed. It asserts that three-dimensional quadrature of the Maxwell distribution reproduces the density, the flux and the pressure, and that radial quadrature reproduces the mean speed. The factor one quarter is also asserted for a non-Maxwellian isotropic gas, a uniformly filled velocity sphere. A random gas of free molecules gives 24897 impacts on a wall patch where the formula expects 24934, with a counting noise of 158. Further assertions cover the halved density directly at a fully absorbing surface and the first-order effect of a small drift for a shifted Maxwell distribution. For water vapour at 1e-6 Torr and 300 K the output gives a flux of 4.78e14 per cm² and second, or one impact per surface site in about 2.1 s. For an aluminium film growing at 1 nm/s this is 0.079 water impacts per arriving metal atom. The program also prints rough sizes of effects that the model neglects, among them gas temperature, pumping drift and scattering by the metal vapour. The drift value of 0.84 % is only an order of magnitude for places away from the pump port, since collisions are too rare in the chamber to form a shifted Maxwell distribution. Close to the port the effect can be much larger.

## Numerical verification

```python
"""Impingement flux of a Maxwell gas on one side of a flat surface.

Result under test:
    J = n*sqrt(k*T/(2*pi*m)) = n*vbar/4 = p/sqrt(2*pi*m*k*T)
n: number density of all molecules, m: molecular mass, T: temperature,
p: pressure, vbar: mean speed, J: impacts per area and time.
The z axis points from the gas into the surface.
Example: residual water vapour striking a growing aluminium film.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

k = const.k
pi = np.pi

# Rough typical inputs for an unbaked vacuum evaporator
pressure_torr = 1.0e-6
T = 300.0                      # K
water_mass_u = 18.015
site_density = 1.0e19          # 1/m^2
growth_rate = 1.0e-9           # m/s
al_mass_u = 26.98
al_mass_density = 2700.0       # kg/m^3
source_T = 1500.0              # K
diameter = 0.4e-9              # m, hard-sphere collision diameter
path = 0.3                     # m, size of the chamber
pump_speed = 0.5               # m^3/s
cross_section_area = 0.2       # m^2, chamber cross-section
hot_T = 400.0                  # K

m = water_mass_u * const.atomic_mass
p = pressure_torr * const.torr
n = p / (k * T)
a = np.sqrt(k * T / m)         # thermal velocity of one component

# Derived formulas
vbar = np.sqrt(8 * k * T / (pi * m))
J_pressure = p / np.sqrt(2 * pi * m * k * T)
J_quarter = n * vbar / 4


def velocity_integral(weight, z_low, drift=0.0, points=80):
    """Integrate weight*f over all vx, vy and over vz > z_low."""
    x, w = np.polynomial.legendre.leggauss(points)
    top = 9 * a
    v_side, w_side = top * x, top * w
    half = (top - z_low) / 2
    v_z, w_z = z_low + half * (x + 1), half * w
    vx = v_side[:, None, None]
    vy = v_side[None, :, None]
    vz = v_z[None, None, :]
    square = vx**2 + vy**2 + (vz - drift)**2
    f = n * (m / (2*pi*k*T))**1.5 * np.exp(-m * square / (2*k*T))
    weights = (w_side[:, None, None] * w_side[None, :, None]
               * w_z[None, None, :])
    return float(np.sum(weights * f * weight(vx, vy, vz)))


# Normalization, half-space flux and momentum transfer from the definition
n_numeric = velocity_integral(lambda vx, vy, vz: 1.0, -9 * a)
J_numeric = velocity_integral(lambda vx, vy, vz: vz, 0.0)
p_numeric = velocity_integral(lambda vx, vy, vz: 2 * m * vz**2, 0.0)
assert abs(n_numeric / n - 1) < 1e-8
assert abs(J_numeric / J_pressure - 1) < 1e-8
assert abs(J_numeric / J_quarter - 1) < 1e-8
assert abs(p_numeric / p - 1) < 1e-8

# Mean speed by radial quadrature, with speed s in units of a
speed_integral = quad(
    lambda s: 4*pi * s**3 * np.exp(-s*s/2) / (2*pi)**1.5, 0, 12)[0]
vbar_numeric = a * speed_integral
assert abs(vbar_numeric / vbar - 1) < 1e-8

# Quarter law for another isotropic gas: uniformly filled velocity sphere
# of radius 1. Flux from flat slices, mean speed from spherical shells.
volume = 4 * pi / 3
ball_flux = quad(lambda vz: vz * pi * (1 - vz**2), 0, 1)[0] / volume
ball_speed = quad(lambda v: v * 4 * pi * v**2, 0, 1)[0] / volume
ball_ratio = ball_flux / ball_speed
assert abs(ball_ratio - 0.25) < 1e-10

# Mean cosine over the approaching hemisphere
mean_cos = (quad(lambda t: np.cos(t) * np.sin(t), 0, pi/2)[0]
            / quad(np.sin, 0, pi/2)[0])
assert abs(mean_cos - 0.5) < 1e-10

# Count impacts of free molecules on a patch of the wall z = 1 m.
# The box is a unit cube, periodic sideways; the patch is a quarter of it.
rng = np.random.default_rng(12345)
N = 2_000_000
duration = 1.0 / (8 * a)
position = rng.random((N, 3))
velocity = a * rng.standard_normal((N, 3))
approaching = velocity[:, 2] > 0
position, velocity = position[approaching], velocity[approaching]
arrival = (1 - position[:, 2]) / velocity[:, 2]
arrives = arrival < duration
landing = (position[arrives, :2]
           + velocity[arrives, :2] * arrival[arrives, None]) % 1.0
hits = int(np.sum(np.all(landing < 0.5, axis=1)))
expected_hits = J_pressure / n * N * duration * 0.25
# Five standard deviations of the counting noise
assert abs(hits - expected_hits) < 5 * np.sqrt(expected_hits)

# Directly at a fully absorbing film only the approaching half is present
n_absorbing = velocity_integral(lambda vx, vy, vz: 1.0, 0.0)
assert abs(n_absorbing / n - 0.5) < 1e-8
naive_ratio = (n_absorbing * vbar / 4) / J_numeric

# Small drift towards the surface; the formula omits second order in drift
drift = pump_speed / cross_section_area
J_drift = velocity_integral(lambda vx, vy, vz: vz, 0.0, drift=drift)
drift_change = J_drift / J_numeric - 1
assert abs(drift_change - 2 * drift / vbar) < 1e-4

# Film growth
al_mass = al_mass_u * const.atomic_mass
al_flux = growth_rate * al_mass_density / al_mass
site_time = site_density / J_pressure
impact_ratio = J_pressure / al_flux

# Sizes of neglected effects
hot_change = p / np.sqrt(2*pi*m*k*hot_T) / J_pressure - 1
collision_area = pi * diameter**2
mean_free_path = 1 / (np.sqrt(2) * collision_area * n)
al_speed = np.sqrt(8 * k * source_T / (pi * al_mass))
al_density = al_flux / al_speed
relative_speed = np.hypot(al_speed, vbar)
al_scattering = al_density * collision_area * path * relative_speed / vbar
thermal_wavelength = const.h / np.sqrt(2 * pi * m * k * T)
degeneracy = n * thermal_wavelength**3
size_measure = n * diameter**3
assert mean_free_path > 10 * path
assert al_scattering < 0.1
assert degeneracy < 1e-6 and size_measure < 1e-6

print("INPUTS (rough typical values)")
print(f"water vapour pressure: {pressure_torr:.1e} Torr")
print(f"gas temperature: {T:.0f} K")
print(f"water molecular mass: {water_mass_u:.3f} u")
print(f"surface site density: {site_density*1e-4:.1e} 1/cm2")
print(f"film growth rate: {growth_rate*1e9:.1f} nm/s")
print(f"aluminium atomic mass: {al_mass_u:.2f} u")
print(f"aluminium mass density: {al_mass_density*1e-3:.2f} g/cm3")
print("FLUX")
print(f"pressure in SI: {p:.4e} Pa")
print(f"molecular mass in SI: {m:.4e} kg")
print(f"number density n: {n*1e-6:.4e} 1/cm3")
print(f"mean speed, formula: {vbar:.2f} m/s")
print(f"mean speed, quadrature: {vbar_numeric:.2f} m/s")
print(f"flux from pressure formula: {J_pressure*1e-4:.4e} 1/(cm2 s)")
print(f"flux from n*vbar/4: {J_quarter*1e-4:.4e} 1/(cm2 s)")
print(f"flux from 3D quadrature: {J_numeric*1e-4:.4e} 1/(cm2 s)")
print(f"flux in SI: {J_pressure:.4e} 1/(m2 s)")
print(f"pressure from momentum quadrature: {p_numeric:.4e} Pa")
print(f"counted impacts on patch: {hits} (number)")
print(f"expected impacts on patch: {expected_hits:.0f} (number)")
print(f"counting noise, one sigma: {np.sqrt(expected_hits):.0f} (number)")
print(f"filled sphere, flux/(n*mean speed): {ball_ratio:.4f} (ratio)")
print(f"mean cosine over hemisphere: {mean_cos:.4f} (ratio)")
print("FILM")
print(f"time for one impact per site: {site_time:.2f} s")
print(f"arriving aluminium flux: {al_flux*1e-4:.3e} 1/(cm2 s)")
print(f"water impacts per aluminium atom: {impact_ratio:.4f} (ratio)")
print("NEGLECTED EFFECTS")
print(f"absorbing film, local density/n: {n_absorbing/n:.3f} (ratio)")
print(f"local n*vbar/4 over true flux: {naive_ratio:.3f} (ratio)")
print(f"hotter gas temperature: {hot_T:.0f} K")
print(f"flux change, hotter gas at same p: {100*hot_change:.1f} %")
print(f"pumping speed: {pump_speed*1e3:.0f} L/s")
print(f"chamber cross-section: {cross_section_area:.2f} m2")
print(f"drift speed: {drift:.2f} m/s")
print(f"flux change by drift: {100*drift_change:.2f} %")
print(f"collision diameter: {diameter*1e9:.2f} nm")
print(f"chamber size: {path:.2f} m")
print(f"water mean free path: {mean_free_path:.1f} m")
print(f"aluminium source temperature: {source_T:.0f} K")
print(f"aluminium vapour mean speed: {al_speed:.0f} m/s")
print(f"aluminium vapour density at film: {al_density*1e-6:.2e} 1/cm3")
print(f"water scattered by aluminium: {100*al_scattering:.1f} %")
print(f"size measure n*d^3: {size_measure:.1e} (ratio)")
print(f"thermal wavelength: {thermal_wavelength*1e9:.4f} nm")
print(f"degeneracy n*wavelength^3: {degeneracy:.1e} (ratio)")
print("PASS")
```

Running it gives:

```
INPUTS (rough typical values)
water vapour pressure: 1.0e-06 Torr
gas temperature: 300 K
water molecular mass: 18.015 u
surface site density: 1.0e+15 1/cm2
film growth rate: 1.0 nm/s
aluminium atomic mass: 26.98 u
aluminium mass density: 2.70 g/cm3
FLUX
pressure in SI: 1.3332e-04 Pa
molecular mass in SI: 2.9915e-26 kg
number density n: 3.2188e+10 1/cm3
mean speed, formula: 593.79 m/s
mean speed, quadrature: 593.79 m/s
flux from pressure formula: 4.7783e+14 1/(cm2 s)
flux from n*vbar/4: 4.7783e+14 1/(cm2 s)
flux from 3D quadrature: 4.7783e+14 1/(cm2 s)
flux in SI: 4.7783e+18 1/(m2 s)
pressure from momentum quadrature: 1.3332e-04 Pa
counted impacts on patch: 24897 (number)
expected impacts on patch: 24934 (number)
counting noise, one sigma: 158 (number)
filled sphere, flux/(n*mean speed): 0.2500 (ratio)
mean cosine over hemisphere: 0.5000 (ratio)
FILM
time for one impact per site: 2.09 s
arriving aluminium flux: 6.027e+15 1/(cm2 s)
water impacts per aluminium atom: 0.0793 (ratio)
NEGLECTED EFFECTS
absorbing film, local density/n: 0.500 (ratio)
local n*vbar/4 over true flux: 0.500 (ratio)
hotter gas temperature: 400 K
flux change, hotter gas at same p: -13.4 %
pumping speed: 500 L/s
chamber cross-section: 0.20 m2
drift speed: 2.50 m/s
flux change by drift: 0.84 %
collision diameter: 0.40 nm
chamber size: 0.30 m
water mean free path: 43.7 m
aluminium source temperature: 1500 K
aluminium vapour mean speed: 1085 m/s
aluminium vapour density at film: 5.55e+10 1/cm3
water scattered by aluminium: 1.7 %
size measure n*d^3: 2.1e-12 (ratio)
thermal wavelength: 0.0237 nm
degeneracy n*wavelength^3: 4.3e-16 (ratio)
PASS
```
